Why local disorder leaves the uniform conductivity free of ladder corrections

**Q:** I compute the resistivity of a dilute alloy from a Kubo formula. I am told I may drop the ladder vertex corrections because the disorder is local. For the density response I am told that dropping the same ladders is a serious error. How can both be right? Please start with the model.

**A:** Take one band ε(k) on a lattice of M sites with cell volume Ω, and give each site a random energy V_i. Different sites are independent, the mean is zero and the variance is U0. I write ⟨…⟩ for the average over the Brillouin zone. The matrix element of the disorder between Bloch states is

V_kk' = (1/M) Σ_i V_i exp[−i(k−k')·R_i].

In the disorder average of V_kk' V_k'k the phases cancel and independent sites contribute separately:

avg(V_kk' V_k'k) = (1/M²) · M U0 = U0/M.

This does not depend on k or k'. In the self-consistent Born approximation the self-energy is therefore local, and the retarded (R) and advanced (A) Green functions depend on k through ε(k) alone:

Σ^R = U0⟨G^R⟩, G^R(k) = 1/(E − ε(k) − Σ^R), G^A = (G^R)*.

Let Γ = −Im Σ^R and τ = ħ/2Γ. With N the density of states per site and spin, −⟨Im G^R⟩ = πN, so Γ = πU0N.

**Q:** And the conductivity?

**A:** At low temperature and for both spins, the Kubo–Greenwood formula for a sample of volume MΩ is

σ = (2πe²ħ/MΩ) avg Tr[v_x δ(E−H) v_x δ(E−H)].

Insert δ(E−H) = (i/2π)(G^R − G^A). The prefactor squared is −1/4π², and the four products combine into (1/2π²)(RA − Re RR). If the two Green functions are averaged separately, this gives the bubble:

σ = (e²ħ/πΩ) B, B = ⟨v_x²(|G|² − Re[(G^R)²])⟩.

What is lost is the correlation between the two lines, which see the same impurities. The ladders restore part of it: each rung is one impurity that scatters both lines. Their sum replaces one velocity by a dressed one:

Λ(k) = v_x(k) + U0⟨G^R G^A Λ⟩.

**Q:** Where does the correction disappear?

**A:** The last term is a constant C, because the rung carries no k. Put Λ = v_x + C into the equation and collect C:

C(1 − P) = U0⟨v_x G^R G^A⟩, P = U0⟨G^R G^A⟩.

With inversion symmetry ε(−k) = ε(k), so G^R G^A is even while v_x is odd, and the right side is zero. We will find P = 1 at zero frequency, which would leave C undetermined. So keep a small frequency ω, with G^R at E + ħω/2 and G^A at E − ħω/2. The parity argument is unchanged, 1 − P is nonzero, and C = 0. Then let ω → 0. The same parity removes the ladder between two retarded lines.

Physically, an on-site scatterer sends the electron out with no memory of its incoming direction. The scattered electrons carry no average current, so nothing flows back into the current after a collision.

**Q:** Then inversion symmetry is the essential condition?

**A:** In a single band it is sufficient, but with a local self-energy it is not necessary. G^R G^A is then some function F(ε). Let Φ be its integral, dΦ/dε = F. Since v_x = (1/ħ)∂ε/∂k_x,

⟨v_x F(ε)⟩ = (1/ħ)⟨∂Φ(ε(k))/∂k_x⟩ = 0,

because Φ is periodic across the zone. I tested this on a one-dimensional band with ε(−k) ≠ ε(k). For one spinless band this breaks time reversal as well as inversion, since time reversal alone already makes ε even. With constant damping, the current sum divided by the same sum with |v| is 2×10⁻¹⁶, which is rounding. With a damping that differs between k and −k it is −0.51, but nearly all of this comes from the odd part of the damping, which spoils the cancellation in an even band as well. A damping that is even in k but not a function of ε(k) alone cancels in an even band and leaves a much smaller remainder, of the order of −0.03, in this one. When ε is not even, the cancellation therefore relies on G depending on k through ε(k) alone, which a local self-energy guarantees.

The single band matters too. With several orbitals per site, the sum becomes a matrix X = ⟨G^R v G^A⟩. Inversion acts on the orbitals through a parity matrix Π and requires X = −ΠXΠ. For an s and a p orbital Π = diag(1, −1), which forces the diagonal of X to vanish but permits off-diagonal elements. In an s–p chain with mixing 0.5t, where t is the hopping, the largest element is 1.09 a/(ħt); without mixing it is zero to rounding. The ratio of one rung to the retarded–advanced part of the bubble was 1.30, but damping and variance were set independently there, and the chosen energy, 0.7t, lies in the gap of the clean chain, so that size is no prediction for a metal. It shows that the correction is allowed when one random energy shifts both orbitals of a site, as assumed there. If the s and p levels fluctuate independently, the rung picks only the diagonal of X and the correction vanishes again. A first-principles alloy calculation with s, p and d orbitals must therefore keep its vertex corrections until they are shown to be small.

**Q:** Now the density. Why does the same rung matter so much?

**A:** The density vertex is 1, which is even, so nothing cancels. Start from an identity for two numbers and insert the inverse Green functions:

G^R − G^A = G^R G^A (1/G^A − 1/G^R) = G^R G^A (Σ^R − Σ^A).

Average over the zone and multiply by U0. The left side becomes Σ^R − Σ^A, so

Σ^R − Σ^A = P(Σ^R − Σ^A), hence P = 1.

The ladder for the density vertex is 1 + P + P² + … = 1/(1 − P), and it diverges. The scatterer forgets the direction of the electron but does not destroy it. Loss from one state, described by Γ, is balanced by arrivals in others, described by the rungs. An explicit zone sum for a square lattice with U0 = 0.5t² gives P = 1.00000000.

**Q:** A divergence needs a cutoff. What limits it?

**A:** Frequency and wavevector. At finite ω the difference of inverses gains −ħω. With S = Σ^R − Σ^A ≈ −2iΓ,

S = P(S − ħω), so 1 − P = −ħω/(S − ħω) ≈ ħω/(2iΓ) = −iωτ,

for ωτ ≪ 1. At finite q along x and ω = 0, use

P(q) = U0⟨G^R(k+q/2) G^A(k−q/2)⟩.

A prime denotes ∂/∂k_x. The term linear in q contains v_x times functions of ε and vanishes as before. The quadratic term is

(q²/8) U0⟨G^R'' G^A + G^R G^A'' − 2G^R' G^A'⟩.

Integrating the first two products by parts turns each into −G^R' G^A', making four equal terms. With G^R' = ħv_x(G^R)²,

1 − P = ½q²U0⟨G^R' G^A'⟩ = ½q²ħ²U0⟨v_x²|G|⁴⟩.

Taking the imaginary part of G^R gives Im G^R = −Γ|G|², so

1 − P = q²ħ²(U0/2Γ²)⟨v_x²(Im G^R)²⟩.

Together, to leading order in q and ω,

1 − P = τ(Dq² − iω).

This defines a diffusion constant D through the density ladder.

**Q:** Is it the D that my bubble conductivity implies? If I dropped something important, the two should disagree.

**A:** They agree. Because |G|² − Re[(G^R)²] = 2(Im G^R)², the bubble is

σ = (2e²ħ/πΩ)⟨v_x²(Im G^R)²⟩.

The density of states per volume for both spins is 2N/Ω, and the Einstein relation gives

D = σΩ/(2e²N) = (ħ/πN)⟨v_x²(Im G^R)²⟩.

Multiply by τ = ħ/2Γ and use πN = Γ/U0:

τD = ħ²(U0/2Γ²)⟨v_x²(Im G^R)²⟩,

which is the coefficient of q² found above. Within this approximation, conservation of particles requires the ladder in the density response and is satisfied by a conductivity without one.

**Q:** What would go wrong in a density response calculated from the bubble?

**A:** Define χ per site and spin by δn = −χU for a potential energy U. Linear response gives

χ = −(1/2πi) ∫dE f(E) avg Tr[(G^A − G^R)_E G^R_{E+ħω} + G^A_{E−ħω}(G^A − G^R)_E]/M,

where f is the Fermi function and the density operators at wavevector ±q between the factors are not written. In the second mixed product shift E by ħω. The mixed products then carry f(E) − f(E+ħω), which selects a window ħω at the Fermi level, with prefactor −ħω/(2πi) = iħω/2π. For the rest, at small q and ω, Tr G² = −∂Tr G/∂E turns the integral into ∫dE f ∂N/∂E = N. Thus

χ = N + (iħω/2π)(P/U0)/(1 − P).

Now P ≈ 1 in the numerator and 1/U0 = πN/Γ = 2πNτ/ħ, so

χ = N + iωN/(Dq² − iω) = N Dq²/(Dq² − iω).

At q = 0 and finite ω this is zero: a uniform potential cannot change the number of electrons in a closed sample. The bubble alone, with 1/(1 − P) replaced by 1, gives N(1 + iωτ), so electrons appear from nowhere. In the opposite order, ω → 0 at fixed q, χ → N, the static response that enters screening.

**Q:** Density and current are tied by continuity. How can one have a ladder and the other none?

**A:** At finite q the longitudinal current has one too. The shifted arguments k ± q/2 spoil the parity cancellation. To find the remainder J = ⟨v_x G^R(k+q/2)G^A(k−q/2)⟩, multiply the difference identity by v_x and average, using ε(k+q/2) − ε(k−q/2) ≈ ħqv_x:

⟨v_x[G^R(k+q/2) − G^A(k−q/2)]⟩ = ħq⟨v_x²|G|²⟩ + (S − ħω)J.

Expanded to first order in q, the left side is ħq⟨v_x² Re[(G^R)²]⟩. Hence

J = ħqB/(2iΓ + ħω) ≈ −iqτB.

The ladder adds U0J²/(1 − P) to B. Since U0 = ħ/(2πNτ) and D = ħB/(2πN), we have U0τB = D, and

B + U0J²/(1 − P) = B[1 − Dq²/(Dq² − iω)].

The longitudinal conductivity is therefore

σ_L(q,ω) = σ(−iω)/(Dq² − iω).

For q → 0 first, it is σ and the ladder is gone. For ω → 0 first, it is zero: in a static periodic potential, diffusion cancels the drift. Your transport measurement corresponds to the first order of limits.

**Q:** These are all diagrams. Is there a check that does not begin with them?

**A:** Yes. On a ring of ten sites, let each site energy be +w or −w. There are 1024 configurations, and all can be averaged. I took energy 0.3t and damping 0.5t, and computed the average of Tr[x G^R x G^A] minus the same trace with separately averaged Green functions.

For the density, x = 1, the difference grows as w to the power 1.999. Its coefficient is 9.1017 t⁻⁴, equal to the one-rung value (Σ_k|G|²)²/M. For the current, x = v, the power is 3.996, so the second-order rung is absent.

**Q:** But the current correction is not zero at fourth order.

**A:** Correct: ladders vanish, but other diagrams do not. Two kinds survive. In the crossed diagram, two impurities are met in opposite order by the two lines, and the vertex depends on k + k'. In a dressed rung, one line scatters from a second impurity before and after the rung, and the vertex depends on k − k'. With that dependence the odd velocities at the two ends no longer average out separately. In units of (ta/ħ)² t⁻⁶ the crossed part is −8.05 and the dressed rungs give +12.44. Their sum, 4.39, matches the enumeration.

Correlated disorder brings back the ladder itself. When neighbouring sites share part of their random energy, the current correction on the ring grows as w to the power 1.999, and its coefficient, 21.496 in units of (ta/ħ)² t⁻⁴, agrees with one rung.

**Q:** Can you put this into numbers for an interconnect alloy?

**A:** Take a half-filled simple-cubic band with a = 0.23 nm and t = 1.2 eV, and 5 at% solute whose site energy is shifted by 1.0 eV. These are rough values in the regime of a dilute copper alloy; the band is not that of copper. The mean shift is absorbed in the Fermi level, and the variance is

U0 = 0.05 × 0.95 × (1.0 eV)² = 0.0475 eV².

With N = 0.1185 per eV, site and spin,

Γ = π × 0.0475 × 0.1185 eV = 17.7 meV, τ = ħ/2Γ = 18.6 fs.

The bubble gives D = 76.85 cm²/s, and the small-q density ladder gives 76.84 cm²/s. The mean free path is ℓ = √(3Dτ) = 20.7 nm. With Ω = a³ = 1.217×10⁻²⁹ m³,

σ = 2e²ND/Ω = 2.40×10⁷ S/m, ρ = 4.17 µΩ cm.

For the density choose a wavelength of 2 µm and a frequency of 10 GHz. Then Dq² = 7.58×10¹⁰ s⁻¹ and ω = 6.28×10¹⁰ s⁻¹. Multiplying by τ,

1 − P = 0.00141 − 0.00117i.

The zone integral gives 0.00141 − 0.00116i; the terms left out of the expansion are of relative order (qℓ)² ≈ 0.004. The ladder multiplies the density vertex by 1/|1 − P| = 547. At this q and ω, σ_L/σ is 0.998 + 0.001i from the bubble and 0.41 − 0.49i with the ladder. The same rungs thus leave the uniform conductivity unchanged and lower the real part of the conductivity at 2 µm and 10 GHz by more than half. In a real metal this conductivity describes the response to the total field, which already includes the screening by the electrons themselves.

**Q:** How far is this from a real wire?

**A:** The model gives about 0.8 µΩ cm per atomic percent of solute. For many solutes in copper the figure runs, roughly, from a few tenths to a few µΩ cm, so the value is ordinary. The main omissions move it as follows.

Phonons: the high-temperature estimate of their level width is 2πλk_BT. With a rough coupling λ = 0.13 this is 21 meV at 300 K, against 2Γ = 35 meV from disorder. If the widths add and phonons relax the current at the same rate, ρ rises by 60 % to about 6.7 µΩ cm. The 4.17 µΩ cm is a low-temperature value.

Surfaces: for a film of thickness d = 40 nm with fully diffuse surfaces, the thick-film estimate for a spherical Fermi surface is Δρ/ρ = 3ℓ/8d = 19 %. Since d is only about 2ℓ, this is somewhat low: the full Fuchs–Sondheimer expression gives about 23 %. This scattering is not uniform in space, so the argument for q = 0 does not cover it. A wire also has side walls and grain boundaries, which I have not sized.

Strong scattering: repeated scattering from one solute atom, described by a single-site T-matrix, multiplies the dilute-limit Born rate, set by 0.05 × (1.0 eV)², by 0.88. Measured against the U0 used above, the coherent-potential approximation gives about 0.90, and ρ falls to about 3.8 µΩ cm. The T-matrix is still local, so the rung is still constant and its current sum still vanishes.

**Q:** And the crossed diagrams, in three dimensions?

**A:** With time-reversal symmetry, reversing one line turns the repeated crossed diagrams into a ladder in Q = k + k', with vertex U0/(τDQ²) at zero frequency. Small Q means k' ≈ −k, so the velocities give −v_x². From the two expressions for 1 − P, ħ²⟨v_x²|G|⁴⟩ = 2Dτ/U0, and

δσ = −(2e²/πħ) ∫d³Q/(2π)³ 1/Q² = −e²/(π³ħℓ),

with the integral cut off at Q = 1/ℓ, where diffusion ends. This diffusive part is 0.002 % of σ, an order-of-magnitude figure because of the cutoff. It is not the whole effect, nor an upper limit on it, although the printed results label it "upper size": crossed diagrams with larger Q are less singular but fill far more of the zone. Summed over all Q, the repeated crossed diagrams give about −5.3, −2.6 and −1.3 % of the bubble at Γ = 0.4t, 0.2t and 0.1t (the first value still moves by about 0.1 between meshes of 48³ and 80³ points). This is proportional to Γ and extrapolates to about −0.2 % here.

The dressed rungs are of similar size. At half filling, shifting k by π/a in every direction turns G^R into −G^A, and this makes the lowest dressed rungs −2 times the lowest crossed diagram. I have not summed them to all orders, so the sign of the total vertex correction stays open. The self-energy has a crossed diagram of the same order; for Gaussian disorder it lowers the damping and raises the bubble by about 9 % at Γ = 0.2t, more than either vertex term.

**Q:** Which assumption about the disorder should worry me most?

**A:** That the solute potential stays on its own site. Suppose a fraction s reaches each of the six neighbours, while the part on the solute's own site stays fixed. Here U0 is the variance from that own-site part alone. To first order in s the rung becomes

U0[1 + 4s Σ_i cos(k_i − k_i')], i = x, y, z.

Expand cos(k_x − k_x') = cos k_x cos k_x' + sin k_x sin k_x'. The sine product couples to v_x = (2ta/ħ) sin k_x and returns the same shape, so Λ = αv_x with α = 1 + λα:

α = 1/(1 − λ), λ = 4sU0⟨sin²k_x |G|²⟩.

The cosine product is even and does not touch the current vertex. Nor does it alter the damping at half filling to this order: shifting k by π/a in every direction reverses cos k_x but leaves Im G unchanged, so ⟨cos k_x Im G⟩ = 0. (In these cosines and sines k is in units of 1/a.)

For s = 0.05, λ = 0.117 and the conductivity rises by 13 %, if the small change in the retarded–retarded term and the terms of order s² are neglected. The latter add about 2 % to the damping and bring the rise down to roughly 11 %. Scattering now favours the forward direction, so part of the current survives each collision. A potential of opposite sign on the neighbours makes λ negative and lowers the conductivity. Leakage of five percent to each of the six neighbours is thus enough to make the ladder matter at the ten-percent level here.

Computed results

```
RING, 10 sites, all 1024 configurations, energies in t
energy 0.3 t, damping 0.5 t
density vertex correction: order in disorder = 1.999
  coefficient exact 9.1017, one rung 9.1017 (t^-4)
current vertex correction: order in disorder = 3.996
  coefficient exact 4.3924 (velocity ta/hbar, t^-6)
  crossed -8.0525, dressed rungs 12.4449 (same unit)
current, correlated disorder: order = 1.999
  coefficient exact 21.4961, one rung 21.4960
CONDITIONS (relative current sum, dimensionless)
no inversion, constant damping: 1.9e-16
no inversion, k-dependent damping: -0.5144
s-p chain local current sum, no mixing: 4.5e-16 (a/hbar t)
s-p chain local current sum, mixing 0.5 t: 1.0904 (a/hbar t)
s-p chain one-rung / bubble, mixing 0.5 t: 1.3030
plane, U0 = 0.5 t^2: U0*<GR GA> = 1.00000000
EXAMPLE, simple cubic, half filled
t = 1.2 eV, a = 0.23 nm, solute 5 at%, shift 1.0 eV
disorder variance U0 = 0.0475 eV^2
density of states N = 0.1185 per eV, site and spin
Gamma = 17.69 meV, tau = 18.61 fs
mean free path sqrt(3 D tau) = 20.71 nm
D from current bubble = 76.85 cm2/s
D from density ladder = 76.84 cm2/s
resistivity = 4.168 uOhm cm
DENSITY at wavelength 2.0 um, frequency 10.0 GHz
D q^2 = 7.585e+10 1/s, omega = 6.283e+10 1/s
1-P computed = 0.001410 -0.001164i
1-P formula  = 0.001411 -0.001169i
ladder enhancement 1/|1-P| = 547.0
chi/N computed = 0.5929 +0.4919i
chi/N formula  = 0.5930 +0.4913i
q=0: |chi|/N bare bubble 1.0000, with ladder 3.5e-06
sigma_L/sigma bubble only = 0.9981 +0.0012i
sigma_L/sigma with ladder = 0.4075 -0.4911i
sigma_L/sigma formula     = 0.4070 -0.4913i
NEGLECTED EFFECTS
single-site T-matrix rate / Born rate = 0.878
weak localization, upper size = 0.002 % of sigma
phonon width at 300 K (rough coupling 0.13) = 21.1 meV
disorder width 2 Gamma = 35.4 meV
thermal smearing of sigma at 300 K = -0.0112 %
diffuse surfaces, 40 nm film: resistivity +19.4 %
potential leakage 0.05 to neighbours: lambda = 0.1169
  conductivity change from the ladder = +13.2 %
```
